# A Variance Lower Bound on One-Electron Polarizability

An electron of mass $m$ and charge $-e$ moves in a real, local potential $V(\mathbf r)$:

$$H_0=-\frac{\hbar^2}{2m}\nabla^2+V(\mathbf r),\qquad H_0\psi_0=E_0\psi_0 .$$

The ground state $\psi_0$ is real, normalised, nodeless and non-degenerate, and a gap separates $E_0$ from the rest of the spectrum. A static uniform field $F$ along $x$ adds the energy $eFx$. Write $\bar x=\langle\psi_0|x|\psi_0\rangle$, $\xi=x-\bar x$ and $\mathrm{Var}(x)=\langle\psi_0|\xi^2|\psi_0\rangle$. The static polarizability $\alpha$ is defined by the perturbation expansion

$$E(F)=E_0+eF\bar x-\tfrac12\alpha F^2+\dots$$

This definition also serves for an atom, whose electron can in principle escape by tunnelling when the field is on.

The task is to find what the width of the ground state alone says about $\alpha$, and to apply the answer to a model of a low-k dielectric. Trial functions below have finite energy and vanish at infinity fast enough for boundary terms to drop out.

## (a) A minimum principle

**Derive the first-order equation and the sum over states for $\alpha$. Then show that the second-order energy is the minimum of a functional.**

**Solution.** Insert $\psi=\psi_0+\psi_1+\dots$ and $E=E_0+eF\bar x+E_2+\dots$ into $(H_0+eFx)\psi=E\psi$. The terms linear in $F$ give

$$(H_0-E_0)\psi_1=-eF\xi\psi_0. \tag{1}$$

Equation (1) fixes $\psi_1$ up to a multiple of $\psi_0$; we choose $\langle\psi_0|\psi_1\rangle=0$. Projecting the second-order terms on $\psi_0$ removes the contribution of $H_0-E_0$ and leaves

$$E_2=eF\langle\psi_0|\xi|\psi_1\rangle=-\tfrac12\alpha F^2. \tag{2}$$

Now expand $\psi_1$ in the excited eigenstates $\psi_n$. Projecting (1) on $\psi_n$ gives the coefficient $-eFx_{n0}/(E_n-E_0)$, with $x_{n0}=\langle\psi_n|x|\psi_0\rangle$; the constant $\bar x$ drops out by orthogonality. Equation (2) becomes

$$\alpha=2e^2\sum_{n\neq0}\frac{|x_{n0}|^2}{E_n-E_0}, \tag{3}$$

where the sum includes an integral over the continuum.

To avoid the excited states, set $A=H_0-E_0$ and consider

$$J[\phi]=\langle\phi|A|\phi\rangle+2eF\,\mathrm{Re}\langle\phi|\xi|\psi_0\rangle. \tag{4}$$

By (1), $eF\xi\psi_0=-A\psi_1$. Therefore

$$\begin{aligned}J[\phi]&=\langle\phi|A|\phi\rangle-2\,\mathrm{Re}\langle\phi|A|\psi_1\rangle\\&=\langle\phi-\psi_1|A|\phi-\psi_1\rangle-\langle\psi_1|A|\psi_1\rangle .\end{aligned}$$

The last term follows from (1) and (2): $\langle\psi_1|A|\psi_1\rangle=-eF\langle\psi_1|\xi|\psi_0\rangle=-E_2$. Hence

$$J[\phi]-E_2=\langle\phi-\psi_1|A|\phi-\psi_1\rangle\ge0. \tag{5}$$

The sign holds because $E_0$ is the lowest eigenvalue, so $A$ has no negative expectation value. A trial function gives an energy $J$ that is too high or correct, and hence a polarizability $-2J/F^2$ that is too low or correct.

## (b) The energy cost of a displaced cloud

**Take $\phi=c\,\xi\psi_0$ with a real constant $c$. Show that $\langle\phi|A|\phi\rangle$ does not depend on the potential.**

**Solution.** A rigid displacement of $\psi_0$ by a small $s$ changes it by $-s\,\partial_x\psi_0$. The trial function instead multiplies $\psi_0$ by a factor linear in $x$, which shifts weight from one side to the other. The two changes are proportional when $\psi_0$ is Gaussian in $x$.

The potential is local, so it commutes with $\xi$, and only the kinetic energy distinguishes $A\xi\psi_0$ from $\xi A\psi_0=0$:

$$A(\xi\psi_0)=-\frac{\hbar^2}{2m}\left[\nabla^2(\xi\psi_0)-\xi\nabla^2\psi_0\right].$$

Since $\nabla^2\xi=0$ and $\nabla\xi$ is the unit vector along $x$, the bracket equals $2\,\partial_x\psi_0$. Thus

$$A(\xi\psi_0)=-\frac{\hbar^2}{m}\frac{\partial\psi_0}{\partial x}. \tag{6}$$

Multiply by $c^2\xi\psi_0$, integrate, and use $\psi_0\,\partial_x\psi_0=\tfrac12\partial_x(\psi_0^2)$:

$$\langle\phi|A|\phi\rangle=-\frac{c^2\hbar^2}{2m}\int\xi\,\frac{\partial(\psi_0^2)}{\partial x}\,d^3r=+\frac{c^2\hbar^2}{2m}. \tag{7}$$

The last step is an integration by parts with $\partial_x\xi=1$ and $\int\psi_0^2\,d^3r=1$. A nonlocal potential, such as a nonlocal pseudopotential, need not commute with $x$. It would then add a term to (7).

## (c) The best amplitude

**Minimise $J$ over $c$ and obtain the bound on $\alpha$. Does it matter if $x\psi_0$ is used in place of $\xi\psi_0$?**

**Solution.** The field term in (4) is $2eFc\langle\xi^2\rangle$, so

$$J(c)=\frac{\hbar^2}{2m}c^2+2eF\,\mathrm{Var}(x)\,c.$$

Setting $dJ/dc=\hbar^2c/m+2eF\,\mathrm{Var}(x)=0$ gives

$$c_*=-\frac{2meF\,\mathrm{Var}(x)}{\hbar^2}. \tag{8}$$

The sign is physical: the negative charge moves against the field. At $c_*$ the quadratic term is $+2me^2F^2\mathrm{Var}(x)^2/\hbar^2$ and the linear term is $-4me^2F^2\mathrm{Var}(x)^2/\hbar^2$. Their sum is

$$J(c_*)=-\frac{2me^2F^2\,\mathrm{Var}(x)^2}{\hbar^2}.$$

From (5), $J(c_*)\ge E_2=-\alpha F^2/2$. Multiplication by $-2/F^2$ reverses the inequality:

$$\boxed{\alpha\ge\frac{4me^2\,\mathrm{Var}(x)^2}{\hbar^2}} \tag{9}$$

With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$, the same result for the polarizability volume is

$$\frac{\alpha}{4\pi\varepsilon_0}\ge\frac{4\,\mathrm{Var}(x)^2}{a_0}. \tag{10}$$

The trial $cx\psi_0$ differs from $c\xi\psi_0$ by $c\bar x\psi_0$. This piece changes nothing in (4), because $A\psi_0=0$ and $\langle\psi_0|\xi|\psi_0\rangle=0$. With this uncentred trial the field operator in $J$ must, however, remain $\xi$. With $x$ there instead, the linear term would contain $\langle x^2\rangle$, and the supposed bound would grow without limit as the origin was moved away.

The excitation energies show what (9) leaves out. Let $\Delta_n=E_n-E_0$ and give each excited state the weight $w_n=|x_{n0}|^2/\mathrm{Var}(x)$. Completeness makes the weights sum to one. Then (3) reads $\alpha=2e^2\mathrm{Var}(x)\langle1/\Delta\rangle_w$. Equation (7) with $c=1$, expanded in eigenstates, gives $\mathrm{Var}(x)\langle\Delta\rangle_w=\hbar^2/2m$. Dividing $\alpha$ by the right side of (9) yields

$$\frac{\alpha}{4me^2\mathrm{Var}(x)^2/\hbar^2}=\langle\Delta\rangle_w\left\langle\frac1\Delta\right\rangle_w. \tag{11}$$

The bound is close when the dipole strength lies in a narrow range of excitation energies, relative to their mean.

## (d) When is the bound an equality?

**Find every potential, within the stated assumptions, for which (9) is an equality.**

**Solution.** Equality requires the right side of (5) to vanish. As the ground state is non-degenerate, $\phi-\psi_1$ must then be a multiple of $\psi_0$. Both functions are orthogonal to $\psi_0$, so $\phi=\psi_1$. Inserting $\phi=c_*\xi\psi_0$ into (1) and using (6) gives

$$-\frac{c_*\hbar^2}{m}\frac{\partial\psi_0}{\partial x}=-eF\xi\psi_0
\quad\Longrightarrow\quad
\frac{\partial\psi_0}{\partial x}=-\frac{\xi}{2\,\mathrm{Var}(x)}\psi_0 .$$

Integration over $x$ gives $\psi_0=g(y,z)\exp[-\xi^2/4\mathrm{Var}(x)]$. Since $\psi_0$ has no nodes, the Schrödinger equation can be solved for $V$:

$$V=E_0+\frac{\hbar^2}{2m}\frac{\nabla^2\psi_0}{\psi_0},\qquad
\frac{\partial_x^2\psi_0}{\psi_0}=\frac{\xi^2}{4\mathrm{Var}(x)^2}-\frac{1}{2\mathrm{Var}(x)} .$$

Define $\omega=\hbar/[2m\mathrm{Var}(x)]$. The term in $\xi^2$ is then $\hbar^2\xi^2/[8m\mathrm{Var}(x)^2]=\tfrac12m\omega^2\xi^2$, and everything else depends on $y$ and $z$ alone:

$$V=\tfrac12m\omega^2(x-\bar x)^2+W(y,z). \tag{12}$$

Conversely, for (12) the ground state has $\mathrm{Var}(x)=\hbar/2m\omega$, and (9) gives $e^2/m\omega^2$. Completing the square in the field gives the same value:

$$\tfrac12m\omega^2\xi^2+eF\xi=\tfrac12m\omega^2\left(\xi+\frac{eF}{m\omega^2}\right)^2-\frac{e^2F^2}{2m\omega^2}.$$

The well is displaced and every level falls by $e^2F^2/2m\omega^2$, so $\alpha=e^2/m\omega^2$. In one dimension, equality therefore means a harmonic oscillator.

A two-dimensional calculation with $V=x^2/2+y^4/4+gx^2y^2$, in atomic units ($\hbar=m=e=1$), shows the role of separability. The ratio of bound to polarizability is 1.000000 for $g=0$ and 0.996 for $g=1$. Anharmonic motion along $y$ is harmless until it is coupled to $x$.

In one dimension the quartic potential $x^4/4-x^2/2+0.2x$ has a bound of 1.508 against $\alpha=1.566$. The Morse potential $3(1-e^{-x/2})^2$ has 0.927 against 0.955. The bound lies 4% and 3% below the respective polarizabilities.

## (e) Hydrogen, and an excited state

**Compare the bound with the polarizability of the hydrogen atom with a fixed nucleus. Then test the inequality on the first excited level of the oscillator.**

**Solution.** In atomic units $\psi_0=e^{-r}/\sqrt\pi$, and

$$\langle r^k\rangle=4\int_0^\infty r^{k+2}e^{-2r}dr=\frac{4\,(k+2)!}{2^{k+3}} .$$

Thus $\langle r^2\rangle=3$, and by symmetry $\mathrm{Var}(x)=1$. The bound is $4a_0^3$.

For the full value, write $\psi_1=f\psi_0$. Since $\nabla\psi_0=-\hat{\mathbf r}\psi_0$, equation (1) becomes

$$-\tfrac12\nabla^2f+\frac{\partial f}{\partial r}=-Fx .$$

Try $f=-F(x+xr/2)$. We need $\nabla^2x=0$, $\nabla^2(xr)=4x/r$, $\partial_rx=x/r$ and $\partial_r(xr)=2x$. The left side is then $-F(-x/r+x/r+x)=-Fx$, as required. Equation (2) gives

$$E_2=-F^2\left\langle x^2+\tfrac12x^2r\right\rangle=-F^2\left(\frac{\langle r^2\rangle}{3}+\frac{\langle r^3\rangle}{6}\right).$$

With $\langle r^3\rangle=15/2$ the bracket is $1+5/4=9/4$, so $\alpha/(4\pi\varepsilon_0)=\tfrac92a_0^3$. The bound captures $8/9$ of it. The missing part comes from the factor $1+r/2$: the best trial, $f=-2Fx$, responds too strongly for $r<2a_0$ and too weakly in the loosely held outer part beyond. Both mismatches cost energy, and the outer one costs more.

For the first excited oscillator level, $\mathrm{Var}(x)=3\hbar/2m\omega$, three times the ground-state value. The right side of (9) becomes $9e^2/m\omega^2$, while the polarizability is still $e^2/m\omega^2$, because all levels fall equally. The inequality fails. The step that breaks is (5): for an excited level, $H_0-E_n$ has negative expectation values in lower states.

## (f) A valence electron in a low-k film

**Model a valence electron of a methyl-terminated organosilicate film by the well $V=-V_0e^{-r^2/2s^2}$, with $V_0=50$ eV and $s=0.07$ nm. Evaluate the bound, estimate the electronic dielectric constant, and judge the model.**

**Solution.** The numerical ground state is bound by 16.0 eV and has $\mathrm{Var}(x)=0.002325\ \mathrm{nm^2}$, a spread of 0.048 nm. With $a_0=0.05292$ nm, (10) gives

$$\frac{\alpha}{4\pi\varepsilon_0}\ge\frac{4(0.002325)^2}{0.05292}\ \mathrm{nm^3}=4.09\times10^{-4}\ \mathrm{nm^3},$$

or $4.55\times10^{-41}\ \mathrm{C\,m^2/V}$. The full one-electron response is $4.17\times10^{-4}\ \mathrm{nm^3}$, so the bound reaches 98% of it.

Take a rough film density of 1.3 g/cm³ and the composition SiO$_{1.5}$CH$_3$. The formula mass of 67.12 g/mol then gives 11.66 units per nm³. Each unit has 20 valence electrons, hence $N=233\ \mathrm{nm^{-3}}$. If all of them respond independently in identical wells, the Clausius–Mossotti relation reads

$$\varepsilon=\frac{1+2u}{1-u},\qquad u=\frac{4\pi}{3}N\frac{\alpha}{4\pi\varepsilon_0}.$$

The bound gives $u=0.399$ and $\varepsilon=1.798/0.601=2.99$; the full response gives 3.07. Because $d\varepsilon/du=3/(1-u)^2>0$, a lower bound on $\alpha$ remains a lower bound on $\varepsilon$ within this model, for $u<1$. The relation assumes separate dipoles, which these wells are not at this density. With two electrons per well, neighbours on a cubic lattice lie 0.20 to 0.23 nm apart. If the wells are simply added, the mean potential is about $-31$ eV, the bound level spreads into a band 13 to 18 eV wide, and the gap above it is about 0.5 eV or closed. The values of $\varepsilon$ below therefore belong to isolated wells counted at the film density, not to a solid built from them.

**Paired electrons.** Let a second electron of opposite spin share the orbital, and let the well already contain its static repulsion. In mean field, the induced density of each electron now acts on the other. The Coulomb energy of two equal density changes is positive, so it raises the cost of polarization. Solving this coupled response at fixed well parameters gives $3.27\times10^{-4}\ \mathrm{nm^3}$ per electron. That is 22% below the independent response and 20% below the one-electron bound. Inequality (9) therefore cannot be applied electron by electron to an interacting pair. The dielectric constant falls from 3.07 to 2.41.

**Ions.** A mode of charge $q$, mass $\mu$ and frequency $\omega_v$ that moves along the field is displaced by $qF/\mu\omega_v^2$. Without local-field corrections, a density $N_v$ of such modes adds $N_vq^2/(\varepsilon_0\mu\omega_v^2)$ to the static dielectric constant. Treat each oxygen atom as an isotropic oscillator, which has one such mode along any field direction. With rough values for Si–O bending of 0.056 eV, 10 u and charge $e$, this adds 0.42. A single mode per oxygen atom with a random direction would add only a third of this, because the average of $\cos^2\theta$ is $1/3$. The energy 0.056 eV is that of the softest Si–O–Si band. Giving the three directions the bands near 450, 800 and 1075 cm$^{-1}$ instead halves the addition to 0.21. The estimate also scales as $q^2$, so it gives a size and no more.

**Field and temperature.** At 2 MV/cm the electron shifts by $\alpha F/e=5.8\times10^{-5}$ nm, about 0.1% of its spread, so a linear response is adequate here. For a triangular barrier of height $B$, the tunnelling exponent is

$$\frac{2}{\hbar}\int_0^{B/eF}\sqrt{2m(B-eFs')}\,ds'=\frac{4\sqrt{2m}\,B^{3/2}}{3\hbar eF}.$$

With $B$ equal to the binding energy it is about 2200, and escape from this well is negligible. At an anneal temperature of 673 K, the binding energy is about 276 times the thermal energy. These figures concern a single isolated model well, with no neighbouring well for the electron to move to; they say nothing about defects, which can govern leakage and breakdown in a film.

**Beside the real material.** Dense organosilicate films have a refractive index of roughly 1.4, hence an electronic dielectric constant near 2, and a static value of roughly 2.5 to 3. The model's independent-electron value of 3.07 is clearly too high for the electronic part. The response of paired electrons removes a large part of the excess, but 2.41 is still high. Adding the ionic 0.42 gives about 2.8. This lies in the static range, but it doesn't confirm the model. Its electronic part is too large, and the ionic part was estimated without a local field. If the ions felt the same local field as the electrons, $u$ would grow by $0.42/3=0.14$ and the total would be about 3.6. With the smaller ionic term of 0.21 the two totals would be about 2.6 and 2.9. Real films have bonds and lone pairs of different widths, exchange between orbitals, and pores. A spread of widths need not lower the result. For independent electrons in wells of the same shape, with depth proportional to $1/s^2$, $\alpha$ scales as $\mathrm{Var}(x)^2$. The average of a square is at least the square of the average, so a spread at fixed mean variance raises the mean polarizability. The well parameters were assumed, not fitted to the film, and a deeper well of the same width responds less. The comparison therefore cannot assign the excess to a single cause. The main computed numbers are collected in the numerical output that follows.

## Computed results

```
1D tests, atomic units: mean, Var, cost, bound, alpha
  harmonic   0.40000   0.71429   0.50000   2.04082   2.04082
  quartic   -0.34699   0.61393   0.50000   1.50764   1.56611
  Morse      0.33112   0.48147   0.50000   0.92724   0.95525
Oscillator level 1: alpha = 2.0408 a.u.
Oscillator level 1: 4 Var^2 = 18.3673 a.u.
2D bound/alpha, separable: 1.000000
2D bound/alpha, coupled: 0.996186
Hydrogen Var(x) = 1.000 a0^2
Hydrogen bound = 4.001 a0^3
Hydrogen alpha = 4.501 a0^3
Example: Gaussian well, organosilicate regime
Well depth = 50.0 eV
Well width = 0.070 nm
Binding energy = 15.98 eV
Var(x) = 0.002325 nm^2
Spread sqrt(Var) = 0.0482 nm
Bohr radius = 0.052918 nm
Bound, volume = 4.0852e-04 nm^3
Bound, SI = 4.5454e-41 C m^2/V
Full alpha, volume = 4.1745e-04 nm^3
Bound / full alpha = 0.9786
Film density = 1.30 g/cm^3
Formula mass = 67.12 g/mol
Valence electrons per formula unit = 20
Formula units = 11.66 per nm^3
Valence electrons = 233.3 per nm^3
Electronic eps from bound = 2.993
Electronic eps from full alpha = 3.067
Neglected effects
Paired-electron alpha = 3.2733e-04 nm^3
Paired / full alpha = 0.7841
Paired alpha / one-electron bound = 0.8013
Electronic eps, paired = 2.411
Mode energy = 0.056 eV
Mode mass = 10.0 u
Mode charge = 1.0 e
Ionic addition to eps = 0.42
Field = 2.0 MV/cm
Electron shift = 5.80e-05 nm
Shift / spread = 1.20e-03
Tunnelling exponent = 2182
Anneal temperature = 673 K
Binding energy / kT = 276
```
